**Void scattering in a slab waveguide: dipole formula and independent tests**

The program evaluates $\alpha=N\sigma_0(n_1/n_{\rm eff})\int_{\rm core}\phi^2F\,dx$, with $\sigma_0=(8\pi/3)k_1^4a^6K^2$. Here $N$ is the void density, $a$ the radius, $k_1$ the wavenumber in the core, $K$ the dipole contrast factor, $n_1$ and $n_{\rm eff}$ the core and mode indices, $\phi$ the normalized TE$_0$ field, and $F$ the dipole power relative to unbounded core material. It asserts that the small-sphere cross-section and its sixth power agree with Mie theory, and that a mode sum for $F$ agrees with a contour integral over reflected waves. A complex finite-difference eigenvalue tests the mode overlap, using the same $F$. Random arrangements test the addition of powers and the first-order effect of exclusion; further assertions cover the mean index shift and the lognormal size average. For 10 nm voids at $10^{15}$ cm$^{-3}$ in the example slab, the output gives a loss of 0.139 dB/cm, against 0.175 dB/cm from the bulk estimate. Image and roughness effects are printed as estimates and are not separately tested.

## Check in Python

```python
"""Scattering loss of a TE0 slab mode caused by dilute spherical voids in the core.

Result under test:
  alpha = N*sigma0*(n1/neff)*integral_core(phi^2 * F dx)
  sigma0 = (8 pi/3) k1^4 a^6 K^2,   K = (eps_void-eps1)/(eps_void+2 eps1)
N: voids per volume, a: void radius, n1 and n2: core and cladding index,
eps1 = n1^2, k0: free-space wavenumber, k1 = n1*k0, neff: mode index,
phi: TE0 field with integral(phi^2 dx) = 1, F(x): power of an in-plane dipole
in the slab divided by its power in unbounded core material.
x is normal to the slab, with x = 0 at its centre. Lengths are in nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import eigs
from scipy.special import spherical_jn, spherical_yn

wavelength = 1550.0
n1, n2 = 2.00, 1.44
thickness = 400.0
radius = 10.0
density_cm3 = 1e15
density = density_cm3 * 1e-21          # per nm^3
eps1, eps2 = n1**2, n2**2
k0 = 2 * np.pi / wavelength
k1, k2 = n1 * k0, n2 * k0
half = thickness / 2
PER_CM = 1e7                           # nm^-1 to cm^-1
DB = 10 * np.log10(np.e)               # cm^-1 to dB/cm


def contrast(eps_sphere):
    return (eps_sphere - eps1) / (eps_sphere + 2 * eps1)


def dipole_cross_section(a, eps_sphere=1.0):
    return 8 * np.pi / 3 * k1**4 * a**6 * contrast(eps_sphere)**2


def mie_cross_section(a, eps_sphere=1.0):
    """Full multipole solution for a sphere in unbounded core material."""
    x = k1 * a
    m = np.sqrt(eps_sphere / eps1)
    total = 0.0
    for n in range(1, 6):
        j, dj = spherical_jn(n, x), spherical_jn(n, x, derivative=True)
        y, dy = spherical_yn(n, x), spherical_yn(n, x, derivative=True)
        h, dh = j + 1j * y, dj + 1j * dy
        ji = spherical_jn(n, m * x)
        dji = spherical_jn(n, m * x, derivative=True)
        inner = ji + m * x * dji
        for weight in (m**2, 1.0):     # electric, then magnetic multipoles
            top = weight * ji * (j + x * dj) - j * inner
            bottom = weight * ji * (h + x * dh) - h * inner
            total += (2 * n + 1) * abs(top / bottom)**2
    return 2 * np.pi / k1**2 * total


def guided_mode(eps_core, polarization):
    """Fundamental mode: neff, transverse wavenumber, squared amplitude, overlap."""
    step = k0**2 * (eps_core - eps2)
    ratio = 1.0 if polarization == "TE" else eps_core / eps2

    def mismatch(q):
        g = np.sqrt(max(step - q**2, 0.0))
        return q * np.sin(q * half) - ratio * g * np.cos(q * half)

    q = brentq(mismatch, 1e-9, np.sqrt(step), xtol=1e-16, rtol=1e-13)
    g = np.sqrt(step - q**2)
    inside = half + np.sin(2 * q * half) / (2 * q)
    outside = np.cos(q * half)**2 / g
    if polarization == "TM":
        inside, outside = inside / eps_core, outside / eps2
    norm = inside + outside
    return np.sqrt(eps_core - (q / k0)**2), q, 1 / norm, inside / norm


neff, q_te, amp_te, overlap = guided_mode(eps1, "TE")
neff_tm, q_tm, amp_tm, _ = guided_mode(eps1, "TM")
assert k0 * np.sqrt(eps1 - eps2) * thickness < np.pi   # one TE and one TM mode


def phi_squared(x):
    return amp_te * np.cos(q_te * x)**2


def dipole_enhancement(x):
    """Mode sum for F(x): guided part and radiation-mode part."""
    x = np.atleast_1d(x)[:, None]
    nodes, weights = np.polynomial.legendre.leggauss(200)
    kc = k2 * (nodes + 1) / 2          # transverse wavenumber in the cladding
    w = weights * k2 / 2 / np.pi
    q = np.sqrt(kc**2 + k0**2 * (eps1 - eps2))
    c2, s2 = np.cos(q * half)**2, np.sin(q * half)**2
    cx, sx = np.cos(q * x)**2, np.sin(q * x)**2
    r = (q / kc)**2
    te = (cx / (c2 + r * s2) + sx / (s2 + r * c2)) @ w
    r = r * (eps2 / eps1)**2
    tm = (eps2 * q**2 * (sx / (c2 + r * s2) + cx / (s2 + r * c2))) @ w
    x = x[:, 0]
    tm_guided = amp_tm * q_tm**2 * np.sin(q_tm * x)**2
    scale = 3 * np.pi / (4 * k1)
    guided = scale * (phi_squared(x) + tm_guided / (eps1 * k1**2))
    return guided, scale * (te + tm / (eps1 * k1**2))


def reflection_enhancement(x):
    """F(x) from multiply reflected plane waves, on a contour below the poles."""
    nodes, weights = np.polynomial.legendre.leggauss(400)
    t = np.pi * (nodes + 1) / 2
    u = 0.6 * (1 - np.cos(t)) - 0.2j * np.sin(t)
    du = (0.6 * np.sin(t) - 0.2j * np.cos(t)) * weights * np.pi / 2
    l1, l2 = np.sqrt(1 - u**2), np.sqrt(eps2 / eps1 - u**2)
    up = np.exp(2j * k1 * l1 * (half - x))
    down = np.exp(2j * k1 * l1 * (half + x))

    def cavity(r):
        return (1 + r * up) * (1 + r * down) / (1 - r**2 * up * down)

    rs = (l1 - l2) / (l1 + l2)
    rp = -(eps2 * l1 - eps1 * l2) / (eps2 * l1 + eps1 * l2)
    return 0.75 * np.sum(du * u / l1 * (cavity(rs) + l1**2 * cavity(rp))).real


def core_integral(function, limit=half):
    nodes, weights = np.polynomial.legendre.leggauss(40)
    return limit * np.sum(weights * function(limit * nodes))


def structure_factor(exclusion, box, count=40, samples=8000):
    """Mean scattered power per sphere at the smallest wavevectors of a periodic box."""
    rng = np.random.default_rng(7)
    pos = np.zeros((samples, count, 3))
    for j in range(count):
        pending = np.arange(samples)
        while pending.size:
            trial = rng.random((pending.size, 3)) * box
            pos[pending, j] = trial
            if j == 0 or exclusion == 0:
                break
            gap = pos[pending, :j] - trial[:, None]
            gap -= box * np.round(gap / box)
            clash = (np.sum(gap**2, axis=2) < exclusion**2).any(axis=1)
            pending = pending[clash]
    field = np.exp(2j * np.pi * pos / box).sum(axis=1)
    return np.mean(abs(field)**2) / count


# Induced dipole and sixth power against the full multipole solution.
for eps_sphere in (1.0, 12.0):
    ratio = mie_cross_section(1.0, eps_sphere) / dipole_cross_section(1.0, eps_sphere)
    assert abs(ratio - 1) < 2e-3
exponent = np.log2(mie_cross_section(2.0) / mie_cross_section(1.0))
assert abs(exponent - 6) < 2e-3
sigma0 = dipole_cross_section(radius)
mie_ratio = mie_cross_section(radius) / sigma0
assert abs(mie_ratio - 1) < 0.02

# Dipole power in the slab: mode sum against multiple reflections.
largest_difference = 0.0
for x in (0.0, 60.0, 130.0, 190.0):
    by_modes = sum(dipole_enhancement(x))[0]
    largest_difference = max(largest_difference,
                             abs(by_modes - reflection_enhancement(x)))
assert largest_difference < 1e-4

# Loss formula against a complex finite-difference eigenvalue.
weighted = core_integral(lambda x: phi_squared(x) * sum(dipole_enhancement(x)))
alpha = density * sigma0 * n1 / neff * weighted
h = 4.0
grid = (np.arange(1500) - 749.5) * h
in_core = abs(grid) < half
eps_grid = np.where(in_core, eps1, eps2).astype(complex)
boost = 1000.0      # lifts the tiny loss above rounding; response stays linear
eps_grid[in_core] += (1j * boost * density * sigma0 * n1 / k0
                      * sum(dipole_enhancement(grid[in_core])))
off = np.ones(len(grid) - 1) / h**2
matrix = diags([off, k0**2 * eps_grid - 2 / h**2, off], [-1, 0, 1], format="csc")
start = np.exp(-(grid / thickness)**2).astype(complex)
value = eigs(matrix, k=1, sigma=(neff * k0)**2, v0=start,
             return_eigenvectors=False)[0]
beta_numeric = np.sqrt(value)
alpha_numeric = 2 * beta_numeric.imag / boost
assert abs(beta_numeric.real / k0 - neff) < 1e-3
assert abs(alpha_numeric / alpha - 1) < 5e-3

# Random positions: powers add; exclusion lowers the sum by about 8f.
f_test = 0.015
box = (40 * 4 * np.pi / 3 / f_test)**(1 / 3)      # spheres of unit radius
s_random = structure_factor(0.0, box)
s_excluded = structure_factor(2.0, box)
z = 2 * 2 * np.pi / box
s_predicted = 1 - 8 * f_test * 3 * (np.sin(z) - z * np.cos(z)) / z**3
assert abs(s_random - 1) < 0.03        # sampling error is below 0.01
assert abs(s_excluded - s_predicted) < 0.03

# Mean polarization: shift of the mode index against a fresh mode solution.
fraction = density * 4 * np.pi / 3 * radius**3
mean_eps_shift = 3 * fraction * eps1 * contrast(1.0)
index_shift = overlap * mean_eps_shift / (2 * neff)
resolved_shift = guided_mode(eps1 + mean_eps_shift, "TE")[0] - neff
assert abs(resolved_shift / index_shift - 1) < 0.03

# Lognormal radii: sixth moment over sixth power of the mean.
spread = 0.20


def radius_moment(p):
    return quad(lambda t: np.exp(p * spread * t - t * t / 2) / np.sqrt(2 * np.pi),
                -12, 12)[0]


size_factor = radius_moment(6) / radius_moment(1)**6
assert abs(size_factor / np.exp(15 * spread**2) - 1) < 1e-6

# Further sizes of neglected effects.
whole = core_integral(lambda x: phi_squared(x) * sum(dipole_enhancement(x)),
                      half - radius)
image = 2 * abs(contrast(1.0)) * (eps1 - eps2) / (eps1 + eps2) / 8
rough_height, rough_length = 0.3, 50.0
rough_strength = (eps1 - eps2)**2 * rough_height**2 * np.pi * rough_length**2
edge = phi_squared(half) * sum(dipole_enhancement(half))[0]
alpha_rough = k0**4 * n1 / (6 * np.pi * neff) * 2 * rough_strength * edge
captured = core_integral(lambda x: phi_squared(x) * dipole_enhancement(x)[0])
photon_ev = constants.h * constants.c / (wavelength * 1e-9) / constants.e
bulk = density * sigma0 * PER_CM
no_slab_f = bulk * n1 / neff * overlap
alpha_cm = alpha * PER_CM

print(f"wavelength: {wavelength:.0f} nm; photon energy: {photon_ev:.3f} eV")
print(f"core index: {n1:.2f}; cladding index: {n2:.2f}")
print(f"core thickness: {thickness:.0f} nm")
print(f"void radius: {radius:.0f} nm; void density: {density_cm3:.1e} cm^-3")
print(f"void volume fraction f: {100*fraction:.3f} %")
print(f"k1: {k1:.6f} nm^-1; k1*a: {k1*radius:.4f}")
print(f"contrast factor K: {contrast(1.0):.4f}")
print(f"dipole cross-section sigma0: {sigma0:.4e} nm^2")
print(f"sigma0 over geometric area: {sigma0/(np.pi*radius**2):.3e}")
print(f"Mie radius exponent, 1 to 2 nm: {exponent:.5f}")
print(f"TE0 index neff: {neff:.4f}; TM0 index: {neff_tm:.4f}")
print(f"core overlap Gamma: {overlap:.4f}")
print(f"n1/neff: {n1/neff:.4f}; product with Gamma: {n1/neff*overlap:.4f}")
print(f"F at core centre: {sum(dipole_enhancement(0.0))[0]:.4f}")
print(f"F at core face: {sum(dipole_enhancement(half))[0]:.4f}")
print(f"F averaged with phi^2 over core: {weighted/overlap:.4f}")
print(f"largest F difference, two methods: {largest_difference:.1e}")
print(f"scattered power recaptured by slab: {100*captured/weighted:.1f} %")
print(f"bulk estimate N*sigma0: {bulk:.5f} cm^-1 = {DB*bulk:.4f} dB/cm")
print(f"with mode overlap, F=1: {no_slab_f:.5f} cm^-1 = {DB*no_slab_f:.4f} dB/cm")
print(f"full slab loss alpha: {alpha_cm:.5f} cm^-1 = {DB*alpha_cm:.4f} dB/cm")
print(f"alpha from complex eigenvalue: {alpha_numeric*PER_CM:.5f} cm^-1")
print(f"1/e power length: {1/alpha_cm:.1f} cm")
small = alpha_cm * dipole_cross_section(5.0) / sigma0
print(f"5 nm voids, equal density: {DB*small:.5f} dB/cm")
print(f"5 nm voids, equal porosity: {DB*small*(radius/5)**3:.5f} dB/cm")
print(f"random-position power per void: {s_random:.3f}")
print(f"exclusion test at f={100*f_test:.1f} %: {s_excluded:.3f} sampled")
print(f"exclusion test, first-order formula: {s_predicted:.3f}")
print(f"finite void size (Mie) changes sigma0 by: {100*(mie_ratio-1):.2f} %")
print(f"exclusion in example, -8f: {-800*fraction:.2f} %")
print(f"mean permittivity shift: {mean_eps_shift:.5f}")
print(f"mode index shift: {index_shift:.5f}; re-solved: {resolved_shift:.5f}")
print(f"only whole voids in core: {100*(whole/weighted-1):.2f} %")
print(f"image effect on power, void touching face: {100*image:.2f} %")
print(f"size spread s: {spread:.2f}; loss factor at equal void density and mean radius: {size_factor:.3f}")
print(f"face roughness: {rough_height:.1f} nm; correlation: {rough_length:.0f} nm")
print(f"roughness loss, two independent faces: {DB*alpha_rough*PER_CM:.5f} dB/cm")
print(f"roughness loss over void loss: {100*alpha_rough/alpha:.2f} %")
print("all assertions hold")
```

Output:

```
wavelength: 1550 nm; photon energy: 0.800 eV
core index: 2.00; cladding index: 1.44
core thickness: 400 nm
void radius: 10 nm; void density: 1.0e+15 cm^-3
void volume fraction f: 0.419 %
k1: 0.008107 nm^-1; k1*a: 0.0811
contrast factor K: -0.3333
dipole cross-section sigma0: 4.0215e-03 nm^2
sigma0 over geometric area: 1.280e-05
Mie radius exponent, 1 to 2 nm: 5.99973
TE0 index neff: 1.7458; TM0 index: 1.6415
core overlap Gamma: 0.7254
n1/neff: 1.1456; product with Gamma: 0.8311
F at core centre: 0.9255
F at core face: 0.9463
F averaged with phi^2 over core: 0.9544
largest F difference, two methods: 2.3e-14
scattered power recaptured by slab: 61.1 %
bulk estimate N*sigma0: 0.04022 cm^-1 = 0.1747 dB/cm
with mode overlap, F=1: 0.03342 cm^-1 = 0.1451 dB/cm
full slab loss alpha: 0.03190 cm^-1 = 0.1385 dB/cm
alpha from complex eigenvalue: 0.03190 cm^-1
1/e power length: 31.4 cm
5 nm voids, equal density: 0.00216 dB/cm
5 nm voids, equal porosity: 0.01732 dB/cm
random-position power per void: 0.994
exclusion test at f=1.5 %: 0.891 sampled
exclusion test, first-order formula: 0.884
finite void size (Mie) changes sigma0 by: -0.61 %
exclusion in example, -8f: -3.35 %
mean permittivity shift: -0.01676
mode index shift: -0.00348; re-solved: -0.00348
only whole voids in core: -3.14 %
image effect on power, void touching face: 2.64 %
size spread s: 0.20; loss factor at equal void density and mean radius: 1.822
face roughness: 0.3 nm; correlation: 50 nm
roughness loss, two independent faces: 0.00389 dB/cm
roughness loss over void loss: 2.81 %
all assertions hold
```
